# Vacuum fluctuations and radiation reaction in two-level spontaneous emission: a numerical check

```python
"""
Result under test: for a two-level atom in the vacuum, symmetric ordering of
atomic and field operators splits d<sz>/dt into
    vacuum fluctuations  -Gamma*<sz>     and   radiation reaction  -Gamma,
so they add in the excited state (<sz>=+1) and cancel in the ground state (-1).

Symbols: sx, sy, sz Pauli operators (excited state first); w0 transition
frequency; J(w) = sum_k g_k^2 delta(w-w_k); Gamma = 2 pi J(w0);
B = sum_k g_k (a_k + a_k^dagger) = B_free + B_source;
H/hbar = w0 sz/2 + sum_k w_k a_k^dagger a_k + sx B  (full coupling), or the
same without counter-rotating terms (rotating-wave coupling).
The model part uses w0 = 1.  The free-space part uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh


def spectral_density(w, gamma):
    """Smooth continuum, cubic at low frequency, with 2 pi J(1) = gamma."""
    return gamma / (2 * np.pi) * w**3 * np.exp(3 * (1 - w))


class AtomInField:
    """Atom plus discretized continuum, at most two photons."""

    def __init__(self, gamma, rotating_wave, n_modes=40, w_max=4.0):
        self.gamma = gamma
        self.n_modes = n_modes
        step = w_max / n_modes
        self.recurrence_time = 2 * np.pi / step
        self.w = (np.arange(n_modes) + 0.5) * step
        self.g = np.sqrt(spectral_density(self.w, gamma) * step)
        pairs = [(j, k) for j in range(n_modes) for k in range(j, n_modes)]
        self.n_field = 1 + n_modes + len(pairs)
        create = np.zeros((self.n_field, self.n_field))
        energy = np.zeros(self.n_field)
        create[1:n_modes + 1, 0] = self.g
        energy[1:n_modes + 1] = self.w
        for i, (j, k) in enumerate(pairs, start=n_modes + 1):
            energy[i] = self.w[j] + self.w[k]
            if j == k:
                create[i, 1 + j] = np.sqrt(2) * self.g[j]
            else:
                create[i, 1 + j] = self.g[k]
                create[i, 1 + k] = self.g[j]
        self.field = create + create.T
        n = self.n_field
        h = np.zeros((2 * n, 2 * n))
        h[:n, :n] = np.diag(energy + 0.5)
        h[n:, n:] = np.diag(energy - 0.5)
        # lower-left block takes the atom from excited to ground
        h[n:, :n] = create if rotating_wave else self.field
        h[:n, n:] = h[n:, :n].T
        self.levels, self.vectors = eigh(h)

    def evolve(self, state, t):
        v = state.reshape(-1)
        c = self.vectors.T @ v.real + 1j * (self.vectors.T @ v.imag)
        c = c * np.exp(-1j * self.levels * t)
        out = self.vectors @ c.real + 1j * (self.vectors @ c.imag)
        return out.reshape(2, self.n_field)

    def start(self, atom):
        state = np.zeros((2, self.n_field), dtype=complex)
        state[:, 0] = atom
        return state

    def inversion(self, atom, t):
        p = np.sum(abs(self.evolve(self.start(atom), t))**2, axis=1)
        return p[0] - p[1]

    def rates(self, atom, t):
        """<sz>, vacuum rate, reaction rate, Im<[sy, B_free]>.

        For rotating-wave coupling the same expressions hold when the atom
        starts in an energy eigenstate, since the extra terms average to 0.
        """
        psi = self.evolve(self.start(atom), t)
        p = np.sum(abs(psi)**2, axis=1)
        sy_psi = np.array([-1j * psi[1], 1j * psi[0]])
        total = 2 * np.vdot(sy_psi, psi @ self.field).real
        # B_free(t) acting on the initial vacuum creates one photon
        kicked = np.zeros((2, self.n_field), dtype=complex)
        one_photon = self.g * np.exp(1j * self.w * t)
        kicked[:, 1:self.n_modes + 1] = np.outer(atom, one_photon)
        overlap = np.vdot(sy_psi, self.evolve(kicked, t))
        vacuum = 2 * overlap.real
        return p[0] - p[1], vacuum, total - vacuum, 2 * overlap.imag


EXCITED = np.array([1.0, 0.0])
GROUND = np.array([0.0, 1.0])
MIXTURE = np.sqrt(np.array([0.7, 0.3]))

# ---- full coupling, weak: Markov rates for three initial states ----
full = AtomInField(gamma=0.001, rotating_wave=False)
G = full.gamma
t_late = 20.0
print("Full coupling; rates of <sz> in units of Gamma")
print(f"Gamma/w0 = {G:.4f}, modes = {full.n_modes}, w0*t = {t_late:.0f}")
print(f"recurrence time of mode grid, w0*t = {full.recurrence_time:.1f}")


def kernel(tau):
    """Integral of J(w) exp(-i w tau) over all w > 0, in closed form."""
    return G / (2 * np.pi) * np.exp(3) * 6 / (3 + 1j * tau)**4


for label, atom in (("excited", EXCITED), ("ground", GROUND),
                    ("superposition", MIXTURE)):
    sz, vac, reac, comm = full.rates(atom, t_late)
    assert abs(vac + G * sz) < 0.02 * G
    assert abs(reac + G) < 0.02 * G
    comm_formula = 4 * sz * quad(
        lambda s: kernel(s).imag * np.cos(s), 0, t_late, limit=200)[0]
    assert abs(comm - comm_formula) < 0.02 * G
    assert abs(comm) > 0.02 * G
    print(f"{label}: <sz> = {sz:.4f}")
    print(f"  vacuum {vac/G:.4f}, reaction {reac/G:.4f}, "
          f"sum {(vac+reac)/G:.4f}")
    print(f"  Im<[sy,B_free]> = {comm/G:.4f} Gamma")

# ---- short-time dressing transient of the bare ground state ----
print("Ground state, full coupling, transient (units of Gamma)")
for t in (1.0, 3.0, 10.0):
    sz, vac, reac, _ = full.rates(GROUND, t)
    vac_formula = -4 * sz * quad(
        lambda s: kernel(s).real * np.cos(s), 0, t)[0]
    reac_formula = 4 * quad(lambda s: kernel(s).imag * np.sin(s), 0, t)[0]
    rest = 4 * quad(lambda w: spectral_density(w, G)
                    * np.sin((w + 1) * t) / (w + 1), 0, 15, limit=300)[0]
    assert abs(vac - vac_formula) < 0.01 * G
    assert abs(reac - reac_formula) < 0.01 * G
    assert abs(vac + reac - rest) < 0.01 * G
    print(f"  w0*t = {t:.0f}: vacuum {vac/G:.4f}, reaction {reac/G:.4f}, "
          f"sum {(vac+reac)/G:.4f}")
del full

# ---- rotating-wave coupling: decay over a sizeable part of a lifetime ----
rwa = AtomInField(gamma=0.01, rotating_wave=True)
G = rwa.gamma
print(f"Rotating-wave coupling, Gamma/w0 = {G:.3f} (units of Gamma)")
print("Excited at t = 0:")
for t in (10.0, 20.0, 40.0):
    sz, vac, reac, _ = rwa.rates(EXCITED, t)
    markov = 2 * np.exp(-G * t) - 1
    assert abs(sz - markov) < 0.04
    assert abs(vac + G * sz) < 0.05 * G
    assert abs(reac + G) < 0.05 * G
    h = 1e-3
    slope = (rwa.inversion(EXCITED, t + h)
             - rwa.inversion(EXCITED, t - h)) / (2 * h)
    assert abs(slope - vac - reac) < 1e-6
    print(f"  Gamma*t = {G*t:.1f}: <sz> = {sz:.4f}, Markov {markov:.4f}")
    print(f"    vacuum {vac/G:.4f}, reaction {reac/G:.4f}")
print("Ground at t = 0:")
for t in (1.0, 40.0):
    sz, vac, reac, _ = rwa.rates(GROUND, t)
    assert abs(vac + reac) < 1e-10
    assert abs(vac) > 0.1 * G
    if t > 10:
        assert abs(vac - G) < 0.05 * G
    print(f"  w0*t = {t:.0f}: vacuum {vac/G:.4f}, reaction {reac/G:.4f}")
    print(f"    size of sum below 1e-10 w0: {abs(vac+reac) < 1e-10}")

# ---- free space: worked example and explicit count of box modes ----
wavelength = 500e-9
dipole_au = 2.0
bohr = const.physical_constants["Bohr radius"][0]
dipole = dipole_au * const.e * bohr
w0 = 2 * np.pi * const.c / wavelength
gamma = w0**3 * dipole**2 / (3 * np.pi * const.epsilon_0
                             * const.hbar * const.c**3)

box_in_wavelengths = 40
box = box_in_wavelengths * wavelength
half_width = 0.05
n_top = int(box_in_wavelengths * (1 + half_width)) + 1
axis = np.arange(-n_top, n_top + 1)
nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
n_sq = (nx**2 + ny**2 + nz**2).ravel().astype(float)
nz_sq = (nz**2).ravel().astype(float)
radius = np.sqrt(n_sq)
shell = abs(radius / box_in_wavelengths - 1) < half_width
w_modes = 2 * np.pi * const.c * radius[shell] / box
# the two polarizations together contribute d^2 (1 - cos^2 theta)
g_sq = (dipole**2 * (1 - nz_sq[shell] / n_sq[shell]) * w_modes
        / (2 * const.epsilon_0 * const.hbar * box**3))
gamma_modes = 2 * np.pi * g_sq.sum() / (2 * half_width * w0)
assert abs(gamma_modes / gamma - 1) < 0.01

photon_energy = const.hbar * w0
share = photon_energy * gamma / 2
larmor = w0**4 * dipole**2 / (6 * np.pi * const.epsilon_0 * const.c**3)
assert abs(larmor / (photon_energy * gamma_modes / 2) - 1) < 0.01

print("Free-space example")
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"transition dipole = {dipole_au:.1f} e*a0 = {dipole:.4e} C m")
print(f"w0 = {w0:.4e} rad/s")
print(f"photon energy = {photon_energy:.4e} J "
      f"= {photon_energy/const.e:.4f} eV")
print(f"Gamma, formula = {gamma:.4e} 1/s")
print(f"Gamma, box modes = {gamma_modes:.4e} 1/s")
print(f"wave vectors counted in shell = {int(shell.sum())}")
print(f"lifetime = {1e9/gamma:.3f} ns")
print(f"Gamma/w0 = {gamma/w0:.3e}")
print(f"population rate of each part = {gamma/2:.4e} 1/s")
print(f"Larmor power = {larmor:.4e} W")
for label, sz in (("excited", 1), ("ground", -1)):
    p_vac, p_reac = -share * sz, -share
    print(f"{label}, atomic energy change: vacuum {p_vac:.4e} W,")
    print(f"  reaction {p_reac:.4e} W, sum {p_vac + p_reac:.4e} W")

print("finished without a failed check")
```

It prints:

```
Full coupling; rates of <sz> in units of Gamma
Gamma/w0 = 0.0010, modes = 40, w0*t = 20
recurrence time of mode grid, w0*t = 62.8
excited: <sz> = 0.9632
  vacuum -0.9650, reaction -0.9999, sum -1.9648
  Im<[sy,B_free]> = -0.3564 Gamma
ground: <sz> = -0.9998
  vacuum 0.9998, reaction -0.9998, sum -0.0000
  Im<[sy,B_free]> = 0.3710 Gamma
superposition: <sz> = 0.3743
  vacuum -0.3755, reaction -0.9999, sum -1.3754
  Im<[sy,B_free]> = -0.1382 Gamma
Ground state, full coupling, transient (units of Gamma)
  w0*t = 1: vacuum 0.5913, reaction -0.2790, sum 0.3123
  w0*t = 3: vacuum 0.8506, reaction -0.9138, sum -0.0632
  w0*t = 10: vacuum 0.9984, reaction -0.9944, sum 0.0040
Rotating-wave coupling, Gamma/w0 = 0.010 (units of Gamma)
Excited at t = 0:
  Gamma*t = 0.1: <sz> = 0.8346, Markov 0.8097
    vacuum -0.8476, reaction -0.9941
  Gamma*t = 0.2: <sz> = 0.6589, Markov 0.6375
    vacuum -0.6739, reaction -0.9974
  Gamma*t = 0.4: <sz> = 0.3562, Markov 0.3406
    vacuum -0.3687, reaction -0.9970
Ground at t = 0:
  w0*t = 1: vacuum 0.4351, reaction -0.4351
    size of sum below 1e-10 w0: True
  w0*t = 40: vacuum 0.9971, reaction -0.9971
    size of sum below 1e-10 w0: True
Free-space example
wavelength = 500 nm
transition dipole = 2.0 e*a0 = 1.6957e-29 C m
w0 = 3.7673e+15 rad/s
photon energy = 3.9729e-19 J = 2.4797 eV
Gamma, formula = 6.4836e+07 1/s
Gamma, box modes = 6.4861e+07 1/s
wave vectors counted in shell = 80358
lifetime = 15.424 ns
Gamma/w0 = 1.721e-08
population rate of each part = 3.2418e+07 1/s
Larmor power = 1.2879e-11 W
excited, atomic energy change: vacuum -1.2879e-11 W,
  reaction -1.2879e-11 W, sum -2.5759e-11 W
ground, atomic energy change: vacuum 1.2879e-11 W,
  reaction -1.2879e-11 W, sum 0.0000e+00 W
finished without a failed check
```
